# Onsager symmetry of the dielectric tensor in a static magnetic field

## Two numbers that change places

Take a cubic array of elliptical quantum dots whose long axes are tilted from the laboratory axes, in a magnetic field of \(+2\) T along \(z\). At a photon energy of 4.5 meV the calculated dielectric tensor has

\[
\varepsilon_{xy}=-0.280-0.051\,i,\qquad \varepsilon_{yx}=+0.065+0.296\,i .
\]

These numbers are neither equal, nor opposite, nor complex conjugates. Yet when the field is reversed to \(-2\) T they change places, with a difference of about \(10^{-16}\), which is rounding error. The dots have no symmetry that exchanges \(x\) and \(y\). The exchange comes from microscopic time reversal, which gives

\[
\boxed{\;\varepsilon_{ij}(\omega,\mathbf B)=\varepsilon_{ji}(\omega,-\mathbf B)\;}
\]

## Assumptions and conventions

The sample has volume \(V\), dipole operator \(\mathbf d\) and Hamiltonian \(H(\mathbf B)\), which includes all interactions and any bath that causes loss. Before the electric field acts, the state is

\[
\rho(\mathbf B)=e^{-\beta H(\mathbf B)}/Z(\mathbf B),\qquad Z=\mathrm{Tr}\,e^{-\beta H}.
\]

The electric field is weak and uniform over the sample, so the response is linear and local. The only quantity in \(H\) that breaks time-reversal symmetry is \(\mathbf B\); magnets are treated later. Fields vary as \(e^{-izt}\) with \(z=\omega+i\eta\) and \(\eta>0\), so they grow slowly from zero in the distant past. Units are SI, repeated indices are summed, and \(\mathbf D=\varepsilon_0\varepsilon\mathbf E\).

## The Kubo formula

The applied field adds \(-d_jE_j(t)\) to \(H\). Write the state as \(\rho+\delta\rho\) and keep first order in the von Neumann equation:

\[
i\hbar\,\partial_t\delta\rho=[H,\delta\rho]-[d_j,\rho]E_j(t).
\]

The solution that vanishes in the distant past is

\[
\delta\rho(t)=\frac{i}{\hbar}\int_{-\infty}^{t}\!dt'\,e^{-iH(t-t')/\hbar}[d_j,\rho]e^{iH(t-t')/\hbar}E_j(t').
\]

To verify it, differentiate. The upper limit gives \((i/\hbar)[d_j,\rho]E_j\) and the exponentials give \(-(i/\hbar)[H,\delta\rho]\). Multiplication by \(i\hbar\) restores the equation.

Now take the mean of \(d_i\). Put \(\tau=t-t'\) and \(d_i(\tau)=e^{iH\tau/\hbar}d_ie^{-iH\tau/\hbar}\). Cyclic invariance of the trace moves the exponentials onto \(d_i\), and also gives \(\mathrm{Tr}(A[C,\rho])=\mathrm{Tr}(\rho[A,C])\). The induced polarization is therefore

\[
P_i(t)=\varepsilon_0\int_0^\infty\! d\tau\,\chi^{\rm ext}_{ij}(\tau)E_j(t-\tau),\qquad
\chi^{\rm ext}_{ij}(\tau)=\frac{i}{\hbar\varepsilon_0V}C_{ij}(\tau),
\]

\[
C_{ij}(\tau;\mathbf B)=\mathrm{Tr}\{\rho(\mathbf B)[d_i(\tau;\mathbf B),d_j]\}.
\]

The label "ext" records that \(\mathbf E\) is here the field applied from outside. For \(E_j\propto e^{-izt}\),

\[
\chi^{\rm ext}_{ij}(z)=\int_0^\infty\! d\tau\,e^{iz\tau}\chi^{\rm ext}_{ij}(\tau).
\]

For calculation, insert energy eigenstates with populations \(p_n\). Exchanging the labels \(n,m\) in the second half of the commutator gives

\[
C_{ij}(\tau)=\sum_{nm}(p_n-p_m)\langle n|d_i|m\rangle\langle m|d_j|n\rangle e^{i(E_n-E_m)\tau/\hbar}.
\]

Since \(\int_0^\infty e^{ia\tau}d\tau=i/a\) for \(\mathrm{Im}\,a>0\), the prefactor \(i/\hbar\) turns each exponential into \(-1/(\hbar z+E_n-E_m)\):

\[
\chi^{\rm ext}_{ij}(z)=\frac{1}{\varepsilon_0V}\sum_{nm}\frac{(p_n-p_m)\langle n|d_i|m\rangle\langle m|d_j|n\rangle}{E_m-E_n-\hbar z}.
\]

## What time reversal does

Time reversal is an antiunitary operator \(\Theta=UK\), where \(K\) is complex conjugation in some basis and \(U\) is unitary. Two consequences are needed. First, \(\Theta i\Theta^{-1}=-i\). Second, \(\Theta A\Theta^{-1}=UA^*U^\dagger\), so

\[
\mathrm{Tr}(\Theta A\Theta^{-1})=(\mathrm{Tr}A)^* .
\]

Positions are unchanged, hence so is \(\mathbf d\). Momenta and spins change sign. Choose a gauge in which \(\mathbf A(-\mathbf B)=-\mathbf A(\mathbf B)\). Then

\[
\Theta[\mathbf p-q\mathbf A(\mathbf B)]\Theta^{-1}=-\mathbf p-q\mathbf A(\mathbf B)=-[\mathbf p-q\mathbf A(-\mathbf B)].
\]

The kinetic energy is quadratic in this momentum, so it becomes the kinetic energy at \(-\mathbf B\). The Zeeman energy, proportional to \(\mathbf B\cdot\mathbf S\), becomes \((-\mathbf B)\cdot\mathbf S\). Spin-orbit coupling contains one spin and one kinetic momentum; their two signs cancel. Potentials that depend on position alone do not change. Altogether

\[
\Theta H(\mathbf B)\Theta^{-1}=H(-\mathbf B).
\]

The Boltzmann factor is a real function of \(H\), and \(Z\) is real, so the trace rule gives \(Z(\mathbf B)=Z(-\mathbf B)\) and

\[
\Theta\rho(\mathbf B)\Theta^{-1}=\rho(-\mathbf B).
\]

In the evolution operator the factor \(i\) changes sign as well:

\[
\Theta d_i(\tau;\mathbf B)\Theta^{-1}=d_i(-\tau;-\mathbf B).
\]

## The symmetry, one sign at a time

Apply the trace rule to the operator inside \(C_{ij}\):

\[
C_{ij}(\tau;\mathbf B)^*=\mathrm{Tr}\{\rho(-\mathbf B)[d_i(-\tau;-\mathbf B),d_j]\}=C_{ij}(-\tau;-\mathbf B).
\]

The commutator of two Hermitian operators is anti-Hermitian, so its mean is imaginary and \(C^*=-C\). Therefore

\[
C_{ij}(\tau;\mathbf B)=-\langle[d_i(-\tau),d_j]\rangle_{-\mathbf B}
=\langle[d_j,d_i(-\tau)]\rangle_{-\mathbf B}.
\]

The minus sign has been used to exchange the entries of the commutator. Because \(\rho(-\mathbf B)\) commutes with \(H(-\mathbf B)\), both times may be shifted by \(\tau\):

\[
C_{ij}(\tau;\mathbf B)=\langle[d_j(\tau),d_i]\rangle_{-\mathbf B}=C_{ji}(\tau;-\mathbf B).
\]

The last expression again has a positive time. The cause still precedes the effect; what has changed is which component is driven and which is observed. Multiplication by \(i/(\hbar\varepsilon_0V)\) and integration with \(e^{iz\tau}\) give

\[
\chi^{\rm ext}_{ij}(z,\mathbf B)=\chi^{\rm ext}_{ji}(z,-\mathbf B)
\]

for every \(z\) in the upper half-plane, and for real \(\omega\) wherever the limit \(\eta\to0^+\) exists.

## From the applied field to the field inside

The dielectric tensor relates \(\mathbf P\) to the macroscopic field inside the sample. Take an ellipsoid small compared with the wavelength. Its polarization produces a uniform depolarizing field, and

\[
\mathbf E=\mathbf E_{\rm ext}-L\mathbf P/\varepsilon_0,
\]

where \(L\) is a real symmetric matrix fixed by the shape. With \(\mathbf E_{\rm ext}=(\chi^{\rm ext})^{-1}\mathbf P/\varepsilon_0\),

\[
\mathbf E=[(\chi^{\rm ext})^{-1}-L]\,\mathbf P/\varepsilon_0
\quad\Longrightarrow\quad \chi^{-1}=(\chi^{\rm ext})^{-1}-L .
\]

Transposing and using \(L^T=L\),

\[
[\chi(\mathbf B)^{-1}]^T=[\chi^{\rm ext}(-\mathbf B)]^{-1}-L=\chi(-\mathbf B)^{-1}.
\]

Inversion and transposition commute, so \(\chi(\mathbf B)^T=\chi(-\mathbf B)\). Adding the unit matrix gives the boxed relation for \(\varepsilon=1+\chi\).

The correction can matter. For the dot array without its host, with depolarization factors 0.2 and 0.5 along the dot axes, the tensors \(\chi^{\rm ext}\) and \(\chi\) differ by 17 % of the largest element of \(\chi\). Subtracting \(L\) from the inverse recovers the bulk tensor to about \(10^{-13}\) on the same scale.

## What the relation does and does not say

Split \(\varepsilon\) into symmetric and antisymmetric parts, \(\tfrac12(\varepsilon_{ij}\pm\varepsilon_{ji})\). Reversing \(\mathbf B\) exchanges the two terms. The symmetric part is therefore even in \(\mathbf B\), the antisymmetric part is odd, and each diagonal element is even. At \(\mathbf B=0\) the tensor is symmetric.

The relation is independent of loss. At real frequency the mean power absorbed per volume is

\[
\tfrac12\mathrm{Re}\,[\mathbf E^*\!\cdot(-i\omega\varepsilon_0\varepsilon\mathbf E)]
=\frac{\omega\varepsilon_0}{2}\,\mathbf E^*\!\cdot\frac{\varepsilon-\varepsilon^\dagger}{2i}\,\mathbf E .
\]

Absence of absorption for every polarization requires \(\varepsilon=\varepsilon^\dagger\), a statement at one value of \(\mathbf B\). In the example \(|\varepsilon_{xy}-\varepsilon_{yx}^*|=0.42\) at \(+2\) T, so Hermiticity fails while the Onsager relation holds.

## The dot array worked out

Each dot holds one electron of charge \(q=-e\) and mass \(m=0.067\,m_e\) in a harmonic well with energies \(\hbar\omega_1=5\) meV and \(\hbar\omega_2=7\) meV. The principal axes are turned by \(\varphi=30^\circ\). The Heisenberg equations of a harmonic well are linear, so the mean position obeys

\[
m\ddot{\mathbf r}=-m\Omega^2\mathbf r+q\mathbf E+q\dot{\mathbf r}\times\mathbf B .
\]

With \(\dot{\mathbf r}=-iz\mathbf r\) and \(\dot{\mathbf r}\times\mathbf B=BJ\dot{\mathbf r}\), where \(J=\begin{pmatrix}0&1\\-1&0\end{pmatrix}\), this becomes

\[
M\mathbf r=q\mathbf E,\qquad M(B)=m(\Omega^2-z^2)+izqBJ .
\]

Since \(\Omega^2\) is symmetric and \(J\) antisymmetric, \(M(B)^T=M(-B)\): the Onsager relation is visible directly. Temperature does not enter \(M\), so the harmonic response is independent of it.

Let \(\omega_c=eB/m\) and \(\omega_p^2=Ne^2/(\varepsilon_0m)\), with \(N\) dots per volume. In the principal axes

\[
\frac{M}{m}=\begin{pmatrix}\omega_1^2-z^2&-iz\omega_c\\ iz\omega_c&\omega_2^2-z^2\end{pmatrix},\qquad
D=(\omega_1^2-z^2)(\omega_2^2-z^2)-z^2\omega_c^2,
\]

\[
\chi=\frac{\omega_p^2}{D}\begin{pmatrix}\omega_2^2-z^2&iz\omega_c\\-iz\omega_c&\omega_1^2-z^2\end{pmatrix}.
\]

Rotation by \(\varphi\) leaves the antisymmetric part unchanged. It gives a diagonal matrix with entries \(a,b\) the off-diagonal element \(\sin\varphi\cos\varphi\,(a-b)\). Here \(a-b\propto\omega_2^2-\omega_1^2\), so in laboratory axes

\[
\chi_{xy}=\frac{\omega_p^2}{D}\Big[\tfrac12\sin2\varphi\,(\omega_2^2-\omega_1^2)+iz\omega_c\Big].
\]

The first term is even in \(B\), because \(D\) contains \(\omega_c^2\); the second is odd. For \(\chi_{yx}\) the second term changes sign.

**Numbers.** A period of 200 nm gives \(N=1.25\times10^{14}\) cm\(^{-3}\) and \(\hbar\omega_p=1.604\) meV. At 2 T, \(\hbar\omega_c=3.456\) meV. Take \(\hbar z=4.5+0.3i\) meV, so \((\hbar z)^2=20.16+2.70i\) meV². Then

\[
\hbar^4D=(4.84-2.70i)(28.84-2.70i)-11.94\,(20.16+2.70i)\approx-108.5-123.2\,i\ \text{meV}^4 .
\]

The bracket has the even part \(0.433\times24=10.39\) meV² and the odd part \(-1.04+15.55i\) meV². Multiplying by \((\hbar\omega_p)^2=2.573\) meV² and dividing by \(\hbar^4D\) gives

\[
\text{even: }-0.108+0.122\,i,\qquad \text{odd: }-0.172-0.173\,i .
\]

Their sum is \(\varepsilon_{xy}(+2\,\mathrm T)\), and even minus odd is \(\varepsilon_{yx}(+2\,\mathrm T)\), as quoted at the start. The isotropic host, of permittivity 12.9, adds nothing off the diagonal. The Kubo sum, evaluated by diagonalization, agrees with the equation of motion to about \(10^{-14}\) in \(\varepsilon\).

At zero field \(\varepsilon_{xy}=\varepsilon_{yx}=0.137+0.094\,i\). The real part of the even term has thus changed sign between 0 and 2 T. For real \(z\), \(D\) is positive below both modes and negative between them. The field lowers the lower mode from 5 to 4.247 meV, past the photon energy of 4.5 meV, while the upper mode lies at 8.240 meV.

**The width.** The value 0.3 meV is \(\hbar\eta\). Because \(\chi\) is analytic in the upper half-plane and decays at large \(|z|\), closing the contour there around the pole \(\omega'=\omega+i\eta\) gives

\[
\int_{-\infty}^{\infty}\! d\omega'\,\frac{\eta/\pi}{(\omega'-\omega)^2+\eta^2}\,\chi(\omega'+i0^+)=\chi(\omega+i\eta).
\]

The quoted tensor is thus the response averaged over a Lorentzian of half-width 0.3 meV. Such an average acts equally on all elements and preserves the symmetry.

## Limiting cases

For a circular dot, or for \(\varphi=0\), the even term vanishes and \(\varepsilon_{xy}=-\varepsilon_{yx}\). Plain antisymmetry of the off-diagonal elements is this special case.

For bound electrons and \(z\to0\), the odd term tends to \(iz\omega_c\omega_p^2/(\omega_1^2\omega_2^2)\to0\). The static tensor of this model is symmetric even in a magnetic field, since a charge at rest feels no Lorentz force.

For free electrons, set \(\omega_1=\omega_2=0\) first. Then \(D=z^2(z^2-\omega_c^2)\), and the conductivity \(\sigma=-i\varepsilon_0z\chi\) has

\[
\sigma_{xy}=\frac{\varepsilon_0\omega_p^2\,\omega_c}{z^2-\omega_c^2}\;\xrightarrow{z\to0}\;-\frac{\varepsilon_0\omega_p^2}{\omega_c}=-\frac{Ne}{B}.
\]

This is the Hall conductivity of electrons drifting with velocity \(\mathbf E\times\mathbf B/B^2\). It is odd in \(B\), as the relation demands of an antisymmetric element.

## When the relation fails

Suppose \(H\) also contains an exchange field \(\mathbf M\) acting on the spins. Time reversal then gives \(\Theta H(\mathbf B,\mathbf M)\Theta^{-1}=H(-\mathbf B,-\mathbf M)\), and the same proof yields

\[
\varepsilon_{ij}(\omega,\mathbf B,\mathbf M)=\varepsilon_{ji}(\omega,-\mathbf B,-\mathbf M).
\]

A magnet that keeps its moment when the applied field is reversed does not meet this condition, so the boxed relation is no longer guaranteed. Whether it actually fails depends on how the spins are coupled to the orbital motion. For one electron in a uniform exchange field without spin-orbit coupling, spin and orbital motion separate, \(\mathbf d\) acts only on the latter, and the boxed relation still holds.

A test model gives an example of the failure. Its basis is limited to five oscillator functions per axis; this leaves the symmetry exact, but the sizes of the differences belong to this finite model. The model is a dot without mirror symmetry, with a tilted field of 2 T, spin-orbit coupling of 30 meV nm and \(k_BT=2\) meV, evaluated at 4.5 meV with half-width 1 meV. Differences are relative to the largest tensor element. Without exchange, the tensor at \(\mathbf B\) and the transposed tensor at \(-\mathbf B\) agree to \(2\times10^{-15}\); without transposition they differ by 0.83. An exchange term \(3\,\sigma_z\) meV left fixed produces a violation of 1.02. Reversing it with \(\mathbf B\) restores agreement to \(10^{-14}\). With nine or eleven functions per axis the values 0.83 and 1.02 become 0.87 and 1.00.

The proof also needs linear response. In the same model without exchange, the electron can be struck by an impulse \(\hbar\kappa\) and its motion followed for 1.3 ps; the sizes below depend on this duration. Half the difference between opposite impulses removes the second-order response and leaves a remainder of relative order \(\kappa^2\). The mismatch between the signals at \(\mathbf B\) and the transposed signals at \(-\mathbf B\), relative to the largest signal, is \(1.8\times10^{-5}\) for \(\kappa=10^{-3}\) nm\(^{-1}\) and \(1.8\times10^{-7}\) for \(10^{-4}\) nm\(^{-1}\), a factor of 100 as expected. Much of this size comes from the small basis, which is itself a source of nonlinearity. A purely harmonic dot, whose exact response is linear, shows \(1.2\times10^{-5}\) at \(\kappa=10^{-3}\) nm\(^{-1}\) with five functions per axis and \(3\times10^{-8}\) with eleven. For the full model the mismatch settles near \(6\times10^{-6}\) with seven to eleven functions per axis; this remainder is the nonlinearity due to the cubic and spin-orbit terms.

Finally, \(\rho(\mathbf B)\) must turn into \(\rho(-\mathbf B)\) under \(\Theta\). A sample driven out of equilibrium, for instance by a steady current, has no such guarantee.

## The model beside real dots

Confinement energies of a few meV and periods of a few hundred nanometres are roughly those of lithographic GaAs dots studied in the far infrared. A cubic stack with one electron per dot is an idealization; a single layer of dots is the more usual structure. Gates and compensating charges are left out and their effect has not been estimated.

The chosen photon energy makes the numbers sensitive. The lower mode lies \(|4.247-4.5-0.3i|\approx0.39\) meV from \(\hbar z\) in the complex plane, so a mode shift of 0.04 meV changes the resonant factor by about 10 %. The spring constants \(m\omega_1^2\) and \(m\omega_2^2\) at the bottom of the well are held fixed in the following estimates, so a heavier mass also lowers the confinement energies. Relative to \(|\varepsilon_{xy}|\) at \(+2\) T, the estimated changes of \(\varepsilon_{xy}\) are:

- 15 % from band nonparabolicity, which raises the mass by about 4 % for a layer 15 nm thick with infinitely hard walls and a gap of 1.5 eV (with barriers of 250 meV and a barrier mass of \(0.092\,m_e\), the lower confinement energy gives a mass rise of about 3 % and a change of 11.5 %, or about 13 % if the roughly 1 % of the wave function in the heavier barrier is also counted in the in-plane mass);
- 11.5 % from a finite well depth of 300 meV with a Gaussian profile, and 12.5 % if the temperature is also raised from 4 to 20 K (the profile matters: among other smooth wells with the same depth and the same curvature at the bottom, some give 0.4 % and others more than 40 % at 4 K);
- 5 % from the polaron mass, for a coupling constant \(\alpha=0.07\) and the bulk mass factor \(1+\alpha/6\) (the factor \(1+\pi\alpha/8\) of a strictly two-dimensional layer would give 11 %; both figures take \(0.067\,m_e\) as the bare band mass, whereas a measured cyclotron mass already contains the bulk factor, and then only the two-dimensional excess, about 6 %, would remain);
- 1.4 % from the Lorentz local field of the cubic lattice.

Dispersion of the host adds about 0.04 to the diagonal elements. The wave number times the period is 0.016, which supports the local description. Applied together at 4 K, with the Gaussian well, the listed effects change \(\varepsilon_{xy}\) by about 28 % (25 % without the polaron factor), a figure that assumes the hard walls and would shift with finite barriers, another well profile or another polaron factor; the effect of gates and compensating charges comes on top of this. The exchange of \(\varepsilon_{xy}\) and \(\varepsilon_{yx}\) under field reversal does not depend on that accuracy, because each of these corrections respects time reversal. The numerical output below gives the full tensors.

## Computed values

```
GENERAL MODEL (relative differences, B = 2 T, kT = 2 meV)
time reversal of H(B) against H(-B): 0.0e+00
kicked motion against Kubo sum: 1.1e-07
time signals, B against transposed -B: 3.4e-11
same, impulse 1e-3 and 1e-4 per nm: 1.8e-05, 1.8e-07
Kubo sum, B against transposed -B: 2.0e-15
same without transposing: 0.831
exchange field 3 meV left fixed: 1.019
exchange field reversed too: 1.0e-14
DOT ARRAY
mass: 0.067 m_e; confinement: 5.0, 7.0 meV; axes at 30.0 deg
period: 200.0 nm; density: 1.250e+14 cm^-3
B: 2.0 T; T: 4.0 K; photon: 4.5 meV; half-width: 0.3 meV
host permittivity: 12.9; cyclotron energy: 3.456 meV
plasma energy of the dots (vacuum): 1.604 meV
mode energies at 2 T: 4.247, 8.240 meV
thermally excited fraction: 4.5e-06
eps_xx at +2 T: +12.6952 +0.2966i
eps_xy at +2 T: -0.2798 -0.0510i
eps_yx at +2 T: +0.0646 +0.2955i
eps_yy at +2 T: +12.8195 +0.1555i
eps_xx at -2 T: +12.6952 +0.2966i
eps_xy at -2 T: +0.0646 +0.2955i
eps_yx at -2 T: -0.2798 -0.0510i
eps_yy at -2 T: +12.8195 +0.1555i
eps_xx at 0 T: +13.2261 +0.1717i
eps_xy at 0 T: +0.1372 +0.0943i
eps_yx at 0 T: +0.1372 +0.0943i
eps_yy at 0 T: +13.0677 +0.0627i
part of eps_xy even in B: -0.1076 +0.1223i
part of eps_xy odd in B: -0.1722 -0.1733i
largest |eps_ij(B) - eps_ji(-B)|: 1.1e-16
|eps_xy - conj(eps_yx)| at +2 T: 0.4224
basis shift of eps, 9 to 12 functions per axis: 4.8e-11
Kubo sum against equation of motion: 1.8e-14
Lorentzian average, relative error: 2.1e-14
depolarization: effect 0.168, error after removal 1.2e-13
NEGLECTED EFFECTS (change of eps_xy at +2 T, relative to its size)
finite well depth 300 meV: 11.5 %
  basis shift of eps: 2.6e-09 (4 K), 2.8e-07 (20 K)
finite well depth and 20 K: 12.5 %
nonparabolic mass, factor 1.042: 15.4 %
polaron mass, factor 1.012: 4.7 %
Lorentz local field: 1.4 %
host dispersion, change of eps_xx: 0.038
nonlocality, wave number times period: 0.0164
```
